# Relative intensity noise of a single-mode class B laser

For a single-mode laser with mean photon number $P$ in the mode, spontaneous emission into the mode gives the one-sided relative intensity noise

$$\mathrm{RIN}(\omega)=\frac{4R_{sp}}{P}\,\frac{\omega^2+\Gamma_N^2}{(\omega_R^2-\omega^2)^2+\gamma^2\omega^2}.$$

Here $R_{sp}$ is the rate of spontaneous emission into the mode, $\Gamma_N$ the damping rate of the carriers, $\omega_R$ the relaxation resonance and $\gamma$ its damping rate. The page derives the formula twice and then applies it to a model of an 850 nm datacom VCSEL with a K factor of 0.3 ns.

## Conventions

- $p(t)$ and $n(t)$ are the deviations of photon number and carrier number from their steady values $P$ and $N$.
- The correlation function is $C(\tau)=\langle p(t+\tau)p(t)\rangle$.
- The one-sided spectral density, per hertz and for $f=\omega/2\pi>0$, is $S(\omega)=2\int_{-\infty}^{\infty}C(\tau)e^{-i\omega\tau}d\tau$. Its integral over positive $f$ is $\langle p^2\rangle$.
- $\mathrm{RIN}=S/P^2$, with unit 1/Hz. In decibels it is $10\log_{10}(\mathrm{RIN}\cdot 1\,\mathrm{Hz})$.
- The spectrum describes the photon number inside the cavity. Partition noise at the mirror and shot noise of a detector are not included.

## The common model

In a class B laser the polarisation follows the field and the carriers, so two dynamic variables remain. Their mean rates are

$$\dot P=(G-1/\tau_p)P+R_{sp},\qquad \dot N=I/q-R(N)-GP,$$

where $\tau_p$ is the photon lifetime, $I/q$ the pump rate and $R(N)$ the rate of carrier recombination outside the stimulated process. The net gain rate $G(N,P)$ has the slopes

$$a=\partial G/\partial N>0,\qquad \kappa=-\partial G/\partial P\ge 0,$$

and $1/\tau=dR/dN$. The lone term $R_{sp}$ is held at its mean value.

The steady state requires $G-1/\tau_p=-R_{sp}/P$. Linearising about it gives the drift

$$\dot p=-\Gamma_P\,p+aP\,n,\qquad \dot n=-s\,p-\Gamma_N\,n,$$

$$\Gamma_P=\kappa P+\frac{R_{sp}}{P},\qquad \Gamma_N=\frac1\tau+aP,\qquad s=G-\kappa P.$$

Two combinations set the resonance:

$$\omega_R^2=aPs+\Gamma_N\Gamma_P,\qquad \gamma=\Gamma_N+\Gamma_P.$$

Inserting the coefficients and $G=1/\tau_p-R_{sp}/P$ turns the first into

$$\omega_R^2=P\left(\frac{a}{\tau_p}+\frac{\kappa}{\tau}\right)+\frac{R_{sp}}{\tau P}.$$

Both $\gamma$ and $\omega_R^2$ are positive, so the steady state is stable and fluctuations about it decay.

## Route 1: Langevin force in the frequency domain

**Strength of the force.** Write the field as a phasor of length $\sqrt P$. One spontaneous photon adds a phasor of unit length with random phase $\theta$, so the photon number changes by

$$|\sqrt P+e^{i\theta}|^2-P=1+2\sqrt P\cos\theta.$$

The average over $\theta$ is 1, which is the term $R_{sp}$ in the mean rate. The mean square is $1+2P$. Independent kicks at the rate $R_{sp}$ therefore act as a white force $F$ whose strength, for $P\gg1$, is

$$\langle F(t)F(t')\rangle=2R_{sp}P\,\delta(t-t').$$

**Response.** Add $F$ to the equation for $\dot p$ and transform with $e^{-i\omega t}$:

$$(\Gamma_P+i\omega)\tilde p-aP\,\tilde n=\tilde F,\qquad s\,\tilde p+(\Gamma_N+i\omega)\tilde n=0.$$

The second equation gives $\tilde n=-s\tilde p/(\Gamma_N+i\omega)$. Substitution into the first gives

$$\tilde p=\frac{\Gamma_N+i\omega}{D(\omega)}\tilde F,$$

$$D=(\Gamma_P+i\omega)(\Gamma_N+i\omega)+aPs=\omega_R^2-\omega^2+i\gamma\omega.$$

**Spectrum.** The two-sided density of $F$ is $2R_{sp}P$, and the one-sided density is twice that. Multiplication by the squared modulus of the response gives

$$S(\omega)=4R_{sp}P\,\frac{\omega^2+\Gamma_N^2}{(\omega_R^2-\omega^2)^2+\gamma^2\omega^2}.$$

Division by $P^2$ yields the stated RIN.

## Route 2: photon counting and the correlation function

This route uses no phasor and no Langevin force. It counts photon births and deaths, finds the stationary variances, and follows the decay of a correlation in time.

**Variance fed in by counting.** By Einstein's relation, emission into the mode occurs at the rate $R_{sp}(P+1)$. Absorption and cavity loss remove photons at the rate $(A+1/\tau_p)P$, where $A=R_{sp}-G$ is the absorption rate per photon. Birth rate minus death rate reproduces the mean equation for $\dot P$. In the steady state the two rates are equal. Each event changes the photon number by one unit, so independent events feed the variance at the rate

$$R_{sp}(P+1)+\left(A+\frac1{\tau_p}\right)P=2R_{sp}(P+1),$$

which becomes $2R_{sp}P$ for $P\gg1$. The carriers are taken to follow the mean rates.

**Stationary moments.** The linear drift and this feed give three equations for the second moments:

$$0=-2\Gamma_P\langle p^2\rangle+2aP\langle pn\rangle+2R_{sp}P,$$

$$0=-\gamma\langle pn\rangle+aP\langle n^2\rangle-s\langle p^2\rangle,$$

$$0=-2s\langle pn\rangle-2\Gamma_N\langle n^2\rangle.$$

The third gives $\langle n^2\rangle=-s\langle pn\rangle/\Gamma_N$. Since $\gamma\Gamma_N+aPs=\omega_R^2+\Gamma_N^2$, the second then gives

$$\langle pn\rangle=-\frac{s\,\Gamma_N}{\omega_R^2+\Gamma_N^2}\langle p^2\rangle.$$

In the first equation the factor multiplying $\langle p^2\rangle$ becomes

$$\Gamma_P+\frac{aPs\,\Gamma_N}{\omega_R^2+\Gamma_N^2}=\frac{\gamma\,\omega_R^2}{\omega_R^2+\Gamma_N^2},$$

where $aPs=\omega_R^2-\Gamma_N\Gamma_P$ was used. Hence

$$\langle p^2\rangle=R_{sp}P\,\frac{\omega_R^2+\Gamma_N^2}{\gamma\,\omega_R^2}.$$

**Decay of the correlation.** For a Markov process with linear drift, the regression theorem says that correlations decay by the drift equations. With $B(\tau)=\langle n(t+\tau)p(t)\rangle$ and $\tau>0$,

$$C'=-\Gamma_PC+aPB,\qquad B'=-sC-\Gamma_NB.$$

Eliminating $B$ gives

$$C''+\gamma C'+\omega_R^2C=0.$$

The initial value is $C(0)=\langle p^2\rangle$. The initial slope follows from the first moment equation:

$$C'(0^+)=-\Gamma_P\langle p^2\rangle+aP\langle pn\rangle=-R_{sp}P.$$

**Transform.** Multiply the equation for $C$ by $e^{-i\omega\tau}$ and integrate by parts from 0 to infinity:

$$\int_0^\infty C\,e^{-i\omega\tau}d\tau=\frac{(\gamma+i\omega)C(0)-R_{sp}P}{\omega_R^2-\omega^2+i\gamma\omega}.$$

Multiplying above and below by the complex conjugate of the denominator, the real part of the numerator is

$$\gamma\omega_R^2C(0)-R_{sp}P(\omega_R^2-\omega^2)=R_{sp}P(\omega^2+\Gamma_N^2).$$

Because $C$ is real and even, $S$ is four times the real part of the integral. This is the spectrum of Route 1, and division by $P^2$ gives the same RIN.

## What each route assumes

| Step | Route 1 | Route 2 |
|---|---|---|
| Source of noise | unit phasors with random phase | independent photon births and deaths |
| Relation needed for its strength | field adds as a phasor | Einstein's relation |
| Statistical tool | white force and linear response | Markov process and regression theorem |
| Limit taken | $P\gg1$ | $P\gg1$ |

Both routes assume one mode, the common rate equations, deviations small enough to linearise, a stationary state, and no separate noise in the carriers or the pump.

**What carrier noise changes.** Let the carriers feel a force $F_N$. The response becomes

$$\tilde p=\frac{(\Gamma_N+i\omega)\tilde F+aP\tilde F_N}{D}.$$

Take a model in which every photon gained through $F$ costs one carrier, so that $F_N=-F+F_C$. Let $F_C$ come from independent Poisson events of pumping, at the rate $I/q=R+GP$, and of recombination, at the rate $R$. Its strength is then $2R+GP$. Since $\Gamma_N-aP=1/\tau$, the factor $\omega^2+\Gamma_N^2$ in the RIN is replaced by

$$\omega^2+\frac1{\tau^2}+(aP)^2\,\frac{2R+GP}{2R_{sp}P}.$$

The coefficient of $\omega^2$ is unchanged. In this sense the formula at the top is the leading term: the change is a constant, and its share falls as $\omega$ grows.

## Reading the spectrum

**Schawlow–Townes form.** The phasor kicks of Route 1 also turn the phase, by $\sin\theta/\sqrt P$ for $P\gg1$. The mean square per kick is $1/(2P)$, so the phase variance after a time $|\tau|$ is $R_{sp}|\tau|/(2P)$. With Gaussian phase and no coupling of amplitude to phase, the field correlation decays as $\exp(-R_{sp}|\tau|/4P)$. The line is a Lorentzian of full width at half maximum

$$\Delta\nu_{ST}=\frac{R_{sp}}{4\pi P},$$

and the prefactor of the RIN is $4R_{sp}/P=16\pi\Delta\nu_{ST}$.

**Peak.** At the resonance frequency,

$$\mathrm{RIN}(\omega_R)=\frac{16\pi\Delta\nu_{ST}}{\gamma^2}\left(1+\frac{\Gamma_N^2}{\omega_R^2}\right),$$

which tends to $16\pi\Delta\nu_{ST}/\gamma^2$ for $\Gamma_N\ll\omega_R$. Setting the derivative with respect to $\omega^2$ to zero places the maximum at

$$\omega_m^2=-\Gamma_N^2+\sqrt{(\omega_R^2+\Gamma_N^2)^2-\gamma^2\Gamma_N^2},$$

provided the right side is real and positive. For $\Gamma_N\to0$ this is $\omega_R^2$.

**Below resonance.** For $\omega\ll\omega_R$ and $\gamma\omega\ll\omega_R^2$,

$$\mathrm{RIN}\to\frac{4R_{sp}}{P}\,\frac{\omega^2+\Gamma_N^2}{\omega_R^4}.$$

With the small term $R_{sp}/(\tau P)$ dropped, $\omega_R^2\propto P$. At fixed $\omega$, $\Gamma_N$ and $R_{sp}$ the noise then scales as $P^{-3}$. But $\Gamma_N=1/\tau+aP$ itself grows with $P$. At zero frequency the local exponent is therefore

$$\frac{d\ln\mathrm{RIN}}{d\ln P}=-3+\frac{2aP}{\Gamma_N},$$

which runs from $-3$ for $aP\tau\ll1$ to $-1$ for $aP\tau\gg1$.

**Above resonance.** For $\omega$ far above $\omega_R$, $\gamma$ and $\Gamma_N$, the noise tends to $4R_{sp}/(P\omega^2)$.

## A model VCSEL

With the terms in $R_{sp}/P$ dropped from $\gamma$ and $\omega_R^2$, both grow linearly with $P$, and with $f_R=\omega_R/2\pi$

$$\gamma=\frac1\tau+Kf_R^2,\qquad K=4\pi^2\,\frac{a+\kappa}{a/\tau_p+\kappa/\tau}.$$

Solved for the gain compression, this is

$$\frac{\kappa}{a}=\frac{K/\tau_p-4\pi^2}{4\pi^2-K/\tau}.$$

The assumed parameters are $\tau_p=$ 3 ps, $\tau=$ 1 ns, $a=$ 4 × 10⁵ 1/s, $R_{sp}=$ 5 × 10¹¹ 1/s and a reference photon number $P=$ 3 × 10⁴. The K factor then requires $\kappa/a=$ 1.54. At the reference point the mode loses a power $hcP/(\lambda\tau_p)$ of 2.34 mW, where $\lambda$ is the wavelength, and $\Delta\nu_{ST}$ is 1.33 MHz.

The table holds $R_{sp}$, $a$ and $\kappa$ fixed while $P$ changes.

| $P$ | $f_R$ (GHz) | $\gamma$ (1/ns) | RIN at $f_R$ (dB/Hz) | RIN at 1 GHz (dB/Hz) |
|---|---|---|---|---|
| 1.50 × 10⁴ | 7.13 | 16.3 | -122.9 | -145.2 |
| 3 × 10⁴ | 10.1 | 31.6 | -131.6 | -150.6 |
| 6.00 × 10⁴ | 14.3 | 62.1 | -140.3 | -154.6 |

At the reference point:

- The short form $16\pi\Delta\nu_{ST}/\gamma^2$ gives -131.7 dB/Hz. The omitted factor $1+\Gamma_N^2/\omega_R^2$ is 1.042.
- The maximum lies at 0.9975 times $f_R$.
- The relative rms fluctuation $\sqrt{\langle p^2\rangle}/P$ is 2.35 percent, which supports the linearisation.
- The zero-frequency exponent is −1.15, so the growth of $\Gamma_N$ with $P$ weakens the $P^{-3}$ law.
- With an assumed recombination current $qR$ of 0.5 mA, the carrier-noise model lowers the RIN at $f_R$ by 2.15 percent. At zero frequency it leaves 0.467 times the leading term, so there the carrier terms have to be kept.